# Fourier fixed-point elasticity for misfitting films: convergence against elastic contrast: test program

```python
# Result under test: the Fourier fixed-point scheme for a periodic misfitting
# film, with uniform reference stiffness c0*C1, contracts the error per step by
# at most rho = (kappa-1)/(kappa+1) when c0 is the mean of the extreme moduli.
# c(x): local stiffness relative to the film (common Poisson ratio)
# kappa: largest c / smallest c;  m(x): misfit strain;  C1: film stiffness
# Strain arrays hold (xx, zz, xz); plane strain along y; moduli GPa, lengths nm.
import numpy as np
from scipy.fft import rfft2, irfft2
from scipy.linalg import eigh, null_space

E_FILM, E_SUB, NU = 350.0, 170.0, 0.23
LAM = E_FILM * NU / ((1 + NU) * (1 - 2 * NU))
MU = E_FILM / (2 * (1 + NU))
D_ALPHA, COOLING = 2.5e-6, 1000.0
MISFIT = -D_ALPHA * COOLING          # the film wants to shrink more
PIXEL = 100.0
TOL = 1e-6


def stress(c, m, e):
    trace = LAM * (e[0] + e[1] - 3 * m)
    return np.array([c * (trace + 2 * MU * (e[0] - m)),
                     c * (trace + 2 * MU * (e[1] - m)),
                     c * 2 * MU * e[2]])


def norm(e):
    return np.sqrt(np.mean(LAM * (e[0] + e[1])**2
                           + 2 * MU * (e[0]**2 + e[1]**2 + 2 * e[2]**2)))


def make_step(c, m, c0, h):
    """Return the function that maps a strain field to its correction."""
    nx, nz = c.shape
    kx = 2 * np.pi * np.fft.fftfreq(nx, h)[:, None]
    kz = 2 * np.pi * np.fft.rfftfreq(nz, h)[None, :]
    k2 = kx**2 + kz**2
    k2[0, 0] = 1.0
    a = (LAM + MU) / (LAM + 2 * MU)

    def step(e):
        s = rfft2(stress(c, m, e))
        fx = 1j * (kx * s[0] + kz * s[2])
        fz = 1j * (kx * s[2] + kz * s[1])
        p = a * (kx * fx + kz * fz) / k2
        wx = (fx - kx * p) / (c0 * MU * k2)
        wz = (fz - kz * p) / (c0 * MU * k2)
        return irfft2(np.array([1j * kx * wx, 1j * kz * wz,
                                0.5j * (kx * wz + kz * wx)]), s=(nx, nz))
    return step


def relax(c, m, h=PIXEL):
    """Iterate from zero strain until the update has shrunk by TOL."""
    step = make_step(c, m, 0.5 * (c.max() + c.min()), h)
    e = step(np.zeros((3,) + c.shape))
    first = size = norm(e)
    count, ratio = 0, 0.0
    while size > TOL * first:
        d = step(e)
        e = e + d
        new = norm(d)
        ratio, size = new / size, new
        count += 1
        assert count < 20000
    return e, count, ratio


def rate(kappa):
    return (kappa - 1) / (kappa + 1)


def guaranteed(kappa):
    return int(np.ceil(np.log(1 / TOL) / -np.log(rate(kappa))))


# ---- dense displacement formulation on a small grid (no FFT) ----
n, KS = 9, 20.0
film_s = np.zeros((n, n), bool)
film_s[1:8, 2:8] = True
c_s = np.where(film_s, 1.0, 1 / KS)
j = np.arange(n)
gap_index = j[:, None] - j[None, :]
off = gap_index != 0
D = np.zeros((n, n))
D[off] = np.pi / n * (-1.0)**gap_index[off] / np.sin(np.pi * gap_index[off] / n)
Dx, Dz = np.kron(D, np.eye(n)), np.kron(np.eye(n), D)
Z = np.zeros_like(Dx)
B = [np.hstack([Dx, Z]), np.hstack([Z, Dz]), 0.5 * np.hstack([Dz, Dx])]
W = np.array([[LAM + 2 * MU, LAM, 0], [LAM, LAM + 2 * MU, 0], [0, 0, 4 * MU]])


def energy_matrix(c):
    w = c.ravel()[:, None]
    return sum(W[a, b] * B[a].T @ (w * B[b]) for a in range(3) for b in range(3))


def load(m):
    return (3 * LAM + 2 * MU) * (B[0] + B[1]).T @ (c_s * m).ravel()


shifts = np.kron(np.eye(2), np.ones(n * n))
Q = null_space(shifts)
A = Q.T @ energy_matrix(c_s) @ Q
A1 = Q.T @ energy_matrix(np.ones((n, n))) @ Q
lam, V = eigh(A, A1)
assert abs(lam[0] - 1 / KS) < 1e-9 and abs(lam[-1] - 1) < 1e-9
stiff_end, soft_end = lam > 1 - 1e-10, lam < 1 / KS + 1e-10
n_film = int(film_s.sum())
stiff_min = 2 * n * n - 2 - 3 * (n * n - n_film)
soft_min = 2 * n * n - 2 - 3 * n_film
assert stiff_end.sum() >= stiff_min > 0 and soft_end.sum() >= soft_min > 0
trial = np.linspace(0.3, 1.2, 9001)
radius = np.maximum(abs(1 - lam[0] / trial), abs(1 - lam[-1] / trial))
c0_best, radius_best = trial[radius.argmin()], radius.min()
assert abs(c0_best - 0.5 * (1 + 1 / KS)) < 2e-4
assert abs(radius_best - rate(KS)) < 5e-4      # limited by the trial spacing

# which misfits excite the slow end modes
ends = stiff_end | soft_end
slope = (j - 4.5) / 2.5
excite = []
for m in (film_s * 1.0, film_s * (1 + 0.5 * slope[None, :])):
    comp = V.T @ (Q.T @ load(m))
    excite.append(np.linalg.norm(comp[ends]) / np.linalg.norm(comp))
assert excite[0] < 1e-4 and excite[1] > 1e-3 and excite[1] > 100 * excite[0]

# contraction towards the directly solved strain, and the stopping trap
rng = np.random.default_rng(1)
noise = rng.standard_normal((n, n))
worst, trap = [], []
for m in (noise, noise * ~film_s):
    u = Q @ np.linalg.solve(A, Q.T @ load(m))
    exact = np.array([b @ u for b in B]).reshape(3, n, n)
    step = make_step(c_s, m, 0.5 * (1 + 1 / KS), 1.0)
    e, ratios = np.zeros((3, n, n)), []
    error = start = norm(exact)
    for _ in range(150):
        d = step(e)
        hidden = error / norm(d)
        assert hidden <= 0.5 * (KS + 1) * (1 + 1e-6)
        e = e + d
        new = norm(e - exact)
        ratios.append(new / error)
        error = new
    assert max(ratios) <= rate(KS) * (1 + 1e-6) and error < 1e-5 * start
    worst.append(max(ratios))
    trap.append(hidden)
assert trap[1] > 0.25 * (KS + 1)

# a reference softer than half the stiffest phase diverges
C0_BAD = 0.45
step = make_step(c_s, noise, C0_BAD, 1.0)
e, size = np.zeros((3, n, n)), 1.0
for _ in range(200):
    d = step(e)
    e = e + d
    growth, size = norm(d) / size, norm(d)
assert abs(growth - (1 / C0_BAD - 1)) < 5e-3

# ---- flat film and compliant gap: exact factors ----
KAPPAS = [3, 10, 30, 100, 300]
NF, NG = 20, 31
f_gap = NG / (NF + NG)
in_film = (np.arange(NF + NG) < NF)[None, :]
ramp = np.where(in_film, np.linspace(0.5, 1.5, NF).tolist() + [0.0] * NG, 0.0)
flat = {}
for kap in KAPPAS:
    c = np.where(in_film, 1.0, 1 / kap)
    _, n_uni, r_uni = relax(c, MISFIT * in_film)
    _, n_gra, r_gra = relax(c, MISFIT * ramp)
    c0 = 0.5 * (1 + 1 / kap)
    assert abs(r_uni - abs(1 - (f_gap + (1 - f_gap) / kap) / c0)) < 1e-6
    assert abs(r_gra - rate(kap)) < 1e-6
    assert max(n_uni, n_gra) <= guaranteed(kap)
    flat[kap] = (n_uni, r_uni, n_gra)
assert abs(flat[300][2] / flat[100][2] - 3) < 0.09


# ---- GaN stripes on silicon, compliant medium in place of vacuum ----
def stripes(kap, n_sub=31, refine=1, graded=False, trench=True):
    c = np.full((45, n_sub + 20), 1.0 / kap)
    m = np.zeros_like(c)
    c[:, :n_sub] = E_SUB / E_FILM
    cols = slice(5, 40) if trench else slice(0, 45)
    c[cols, n_sub:n_sub + 10] = 1.0
    m[cols, n_sub:n_sub + 10] = MISFIT * (np.linspace(0.5, 1.5, 10) if graded else 1)
    probe = np.zeros(c.shape, bool)
    probe[22, n_sub:n_sub + 10] = True
    c, m, probe = [np.repeat(np.repeat(q, refine, 0), refine, 1)
                   for q in (c, m, probe)]
    e, count, ratio = relax(c, m, PIXEL / refine)
    assert count <= guaranteed(kap) and ratio <= rate(kap) * (1 + 1e-6)
    return stress(c, m, e)[0][probe].mean(), count, ratio


biaxial = E_FILM / (1 - NU)
flat_stress = -biaxial * MISFIT
flat_numeric = stripes(300, trench=False)[0]
assert abs(flat_numeric / flat_stress - 1) < 0.01
uniform = {k: stripes(k) for k in KAPPAS}
graded = {k: stripes(k, graded=True) for k in KAPPAS}
fine = stripes(100, refine=3)[0]
thick = stripes(100, n_sub=61)[0]

# ---- neglected effects ----
# rough GaN constants C11, C12, C13, C33, C44 in GPa
g11, g12, g13, g33, g44 = 390.0, 145.0, 106.0, 398.0, 105.0
gan = np.diag([g11, g11, g33, 2 * g44, 2 * g44, g11 - g12])
gan[0, 1] = gan[1, 0] = g12
gan[:2, 2] = gan[2, :2] = g13
iso = 2 * MU * np.eye(6)
iso[:3, :3] += LAM
aniso = eigh(gan, iso, eigvals_only=True)
compliance = np.linalg.inv(gan)
biaxial_gan = 1 / (compliance[0, 0] + compliance[0, 1])
# free bending of film on wafer: force and moment balance, lengths in mm
h_s, h_f = 1.0, 1.0e-3
edges = [(E_SUB / (1 - NU), 0.0, h_s), (biaxial, h_s, h_s + h_f)]
mom = [sum(M * (b**(p + 1) - a**(p + 1)) / (p + 1) for M, a, b in edges)
       for p in range(3)]
pull = [biaxial * h_f, biaxial * ((h_s + h_f)**2 - h_s**2) / 2]
e0, curv = np.linalg.solve([[mom[0], mom[1]], [mom[1], mom[2]]], pull)
bow_relief = e0 + curv * (h_s + h_f / 2)
stored = biaxial * 1e9 * MISFIT**2 * 1e-6      # J/m2 for a 1000 nm film
CLEAVAGE = 4.0                                 # rough, two new surfaces

print(f"Small grid {n}x{n}, contrast {KS:.0f}: film points {n_film}")
print(f"  relative eigenvalues from {lam[0]:.6f} to {lam[-1]:.6f}")
print(f"  stiff-end modes {stiff_end.sum()} (at least {stiff_min})")
print(f"  soft-end modes {soft_end.sum()} (at least {soft_min})")
print(f"  best c0 {c0_best:.4f}, factor {radius_best:.4f}, rho {rate(KS):.4f}")
print(f"  end-mode share: uniform {excite[0]:.1e}, graded {excite[1]:.3f}")
print(f"  worst error ratio per step, random misfit: {worst[0]:.4f}")
print(f"  error/update, misfit in soft phase: {trap[1]:.2f}"
      f" (limit {0.5 * (KS + 1):.1f})")
print(f"  c0 = {C0_BAD}: update grows per step by {growth:.4f}")
print(f"Film E {E_FILM:.0f} GPa, Si E {E_SUB:.0f} GPa, Poisson ratio {NU}")
print(f"Expansion mismatch {D_ALPHA:.1e} /K, cooling {COOLING:.0f} K")
print(f"Misfit strain {MISFIT:.2e}, biaxial modulus {biaxial:.1f} GPa")
print(f"Update tolerance {TOL:.0e}, pixel {PIXEL:.0f} nm")
print("Stripe 3500 nm, trench 1000 nm, film 1000 nm, Si slice 3100 nm")
print(f"Flat two-layer cell: gap fraction {f_gap:.4f},"
      f" limit factor {abs(1 - 2 * f_gap):.4f}")
print("Flat: kappa, rho, guaranteed steps, uniform steps, factor, graded steps")
for k in KAPPAS:
    print(f"  {k:4d} {rate(k):.5f} {guaranteed(k):5d} {flat[k][0]:4d}"
          f" {flat[k][1]:.4f} {flat[k][2]:5d}")
print("Stripes: kappa, uniform steps, last ratio, graded steps, last ratio,"
      " centre stress GPa")
for k in KAPPAS:
    print(f"  {k:4d} {uniform[k][1]:5d} {uniform[k][2]:.5f} {graded[k][1]:5d}"
          f" {graded[k][2]:.5f} {uniform[k][0]:.4f}")
print(f"Flat film stress: free surface {flat_stress:.4f} GPa,"
      f" computed at kappa 300 {flat_numeric:.4f} GPa")
print("Neglected effects")
print(f"  centre stress, kappa 100, pixel/3: {fine:.4f} GPa")
print(f"  centre stress, kappa 100, Si slice 6100 nm: {thick:.4f} GPa")
print(f"  GaN anisotropic biaxial modulus {biaxial_gan:.1f} GPa")
print(f"  GaN stiffness / isotropic: {aniso[0]:.3f} to {aniso[-1]:.3f}")
print(f"  flat stress for mismatch 1.5e-6 to 3.0e-6 /K:"
      f" {biaxial * 1.5e-6 * COOLING:.2f} to {biaxial * 3e-6 * COOLING:.2f} GPa")
print(f"  stress relief by bow of a 1 mm wafer: {100 * bow_relief:.2f} %")
print(f"  stored film energy {stored:.2f} J/m2, rough cleavage"
      f" energy {CLEAVAGE:.0f} J/m2")
print("all good")
```

Output:

```
Small grid 9x9, contrast 20: film points 42
  relative eigenvalues from 0.050000 to 1.000000
  stiff-end modes 48 (at least 43)
  soft-end modes 34 (at least 34)
  best c0 0.5250, factor 0.9048, rho 0.9048
  end-mode share: uniform 2.6e-14, graded 0.366
  worst error ratio per step, random misfit: 0.9047
  error/update, misfit in soft phase: 10.50 (limit 10.5)
  c0 = 0.45: update grows per step by 1.2222
Film E 350 GPa, Si E 170 GPa, Poisson ratio 0.23
Expansion mismatch 2.5e-06 /K, cooling 1000 K
Misfit strain -2.50e-03, biaxial modulus 454.5 GPa
Update tolerance 1e-06, pixel 100 nm
Stripe 3500 nm, trench 1000 nm, film 1000 nm, Si slice 3100 nm
Flat two-layer cell: gap fraction 0.6078, limit factor 0.2157
Flat: kappa, rho, guaranteed steps, uniform steps, factor, graded steps
     3 0.50000    20    7 0.1078    19
    10 0.81818    69    8 0.1765    64
    30 0.93548   208    9 0.2018   192
   100 0.98020   691    9 0.2114   641
   300 0.99336  2073    9 0.2143  1921
Stripes: kappa, uniform steps, last ratio, graded steps, last ratio, centre stress GPa
     3    15 0.45417    19 0.49991 0.8617
    10    45 0.80738    64 0.81814 0.5901
    30   125 0.93076   190 0.93547 0.4055
   100   384 0.97928   632 0.98020 0.3063
   300  1102 0.99301  1896 0.99336 0.2719
Flat film stress: free surface 1.1364 GPa, computed at kappa 300 1.1379 GPa
Neglected effects
  centre stress, kappa 100, pixel/3: 0.3059 GPa
  centre stress, kappa 100, Si slice 6100 nm: 0.3076 GPa
  GaN anisotropic biaxial modulus 478.5 GPa
  GaN stiffness / isotropic: 0.738 to 1.074
  flat stress for mismatch 1.5e-6 to 3.0e-6 /K: 0.68 to 1.36 GPa
  stress relief by bow of a 1 mm wafer: 0.82 %
  stored film energy 2.84 J/m2, rough cleavage energy 4 J/m2
all good
```
